# What doping does depletion capacitance give in incompletely ionized p-type SiC?: verification in Python

```python
# Result under test: in p-type material with incompletely ionized acceptors,
# the quasi-static depletion capacitance C per area obeys, at large bending,
#   1/C^2 = 8 pi (psi_s - V0) / (eps (NA - ND))        (atomic units)
#   V0 = kT (NA ln(1/f0) + p0) / (NA - ND)
# so the slope yields the net acceptor density NA - ND, not the hole density.
# psi_s: surface band bending, zero in neutral bulk, positive in depletion
# NA, ND: acceptor and donor densities; p0, f0: neutral-bulk hole density and
# ionized acceptor fraction; EA: acceptor level above the valence edge;
# eps: relative permittivity. Numerical side: Poisson equation on a grid.
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

HA = sc.physical_constants['Hartree energy in eV'][0]
A0 = sc.physical_constants['atomic unit of length'][0]
T_AU = sc.physical_constants['atomic unit of time'][0]
KB = sc.physical_constants['Boltzmann constant in eV/K'][0] / HA
NM = 1e-9 / A0                      # one nm in bohr
CM3 = (A0 * 100) ** 3               # one cm^-3 in bohr^-3
CAP = sc.e / (HA * A0**2) * 1e-4    # atomic unit of C/area in F/cm^2
FIELD = HA / A0 * 1e-8              # atomic unit of field in MV/cm

EPS, G_ACC = 10.0, 4.0              # rough permittivity, acceptor degeneracy
K = 4 * np.pi / EPS
BARRIER = 1.5 / HA                  # rough hole Schottky barrier
H = 0.5 * NM
X = H * np.arange(4401)             # grid of 2200 nm


class Sample:
    def __init__(self, T=300.0, NA=1e17, ND=1e16, EA=0.20, mass=1.0,
                 frozen=False):
        self.kT, self.NA, self.ND = KB * T, NA * CM3, ND * CM3
        self.EA, self.frozen = EA / HA, False
        self.Nv = 2 * (mass * self.kT / (2 * np.pi)) ** 1.5
        self.EF = 0.0
        # Fermi level above the valence edge from bulk neutrality
        self.EF = brentq(self.density, 0.0, 1.0 / HA, xtol=1e-15)
        self.p0 = float(self.holes(0.0))
        self.f0 = float(self.fraction(0.0))
        self.net = self.NA - self.ND
        self.Vbi = BARRIER - self.EF
        self.frozen = frozen        # True: neutral-bulk occupation is kept

    def holes(self, psi):
        return self.Nv * np.exp(np.minimum(-(self.EF + psi) / self.kT, 80))

    def fraction(self, psi):
        if self.frozen:
            return self.f0 + 0 * psi
        arg = np.minimum((self.EA - self.EF - psi) / self.kT, 80)
        return 1 / (1 + G_ACC * np.exp(arg))

    def density(self, psi):         # negative space charge
        return self.NA * self.fraction(psi) - self.ND - self.holes(psi)

    def stiffness(self, psi, follow=True):
        s = self.holes(psi) / self.kT
        if follow and not self.frozen:
            f = self.fraction(psi)
            s = s + self.NA * f * (1 - f) / self.kT
        return s


def tridiagonal(s, rhs):            # (second difference - H^2 K s) y = rhs
    bands = np.ones((3, len(s)))
    bands[1] = -2 - H**2 * K * s
    return solve_banded((1, 1), bands, rhs)


def poisson(sample, psi_s):
    def residual(y):
        return y[:-2] - 2*y[1:-1] + y[2:] - H**2*K*sample.density(y[1:-1])
    width = np.sqrt(2 * psi_s / (K * sample.density(psi_s)))
    psi = psi_s * np.clip(1 - X / width, 0, None) ** 2
    for _ in range(300):
        res = residual(psi)
        step = np.zeros_like(psi)
        step[1:-1] = tridiagonal(sample.stiffness(psi[1:-1]), -res)
        if np.max(np.abs(step)) < 1e-7:
            return psi + step
        t, old = 1.0, np.linalg.norm(res)
        while np.linalg.norm(residual(psi + t * step)) >= old:
            t /= 2
            assert t > 1e-9, "Newton damping failed"
        psi = psi + t * step
    raise RuntimeError("Poisson equation did not converge")


def capacitance(sample, psi_s, follow=True):
    psi = poisson(sample, psi_s)
    s = sample.stiffness(psi, follow)
    rhs = np.zeros(len(X) - 2)
    rhs[0] = -1.0
    phi = np.concatenate(([1.0], tridiagonal(s[1:-1], rhs), [0.0]))
    return trapezoid(s * phi, X)


BIAS = np.linspace(0, 20, 9)        # reverse bias in V


def extract(sample):
    psi_s = sample.Vbi + BIAS / HA
    caps = np.array([capacitance(sample, v) for v in psi_s])
    slope, const = np.polyfit(psi_s, 1 / caps**2, 1)
    return 8 * np.pi / (EPS * slope), -const / slope, caps, slope


def local_density(sample, psi_s, d, follow=True):
    hi = capacitance(sample, psi_s + d, follow)
    lo = capacitance(sample, psi_s - d, follow)
    return 8 * np.pi / EPS * 2 * d / (1 / hi**2 - 1 / lo**2)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- neutral bulk: closed forms against the neutrality root
s = Sample()
kT, net = s.kT, s.net
p1 = s.Nv / G_ACC * np.exp(-s.EA / kT)
b = s.ND + p1
p0 = (-b + np.sqrt(b * b + 4 * net * p1)) / 2
r = p0 / p1
assert close(p0, s.p0, 1e-8) and close(1 / (1 + r), s.f0, 1e-8)
psi99 = kT * np.log(99 * r)
assert close(s.fraction(psi99), 0.99, 1e-8)


# ---- closed first integral and capacitance
def G(v):
    z = np.exp(-v / kT)
    return net*v - kT*s.NA*np.log((1 + r)/(1 + r*z)) - kT*p0*(1 - z)


def G1(v):
    z = np.exp(-v / kT)
    return s.NA / (1 + r * z) - s.ND - p0 * z


def G2(v):
    z = np.exp(-v / kT)
    return (s.NA * r * z / (1 + r * z) ** 2 + p0 * z) / kT


for volts in (0.05, 0.1, 0.3, 1.0, 5.0):
    v, d = volts / HA, 0.001 / HA
    c_closed = np.sqrt(EPS / (8 * np.pi * G(v))) * G1(v)
    q = [trapezoid(s.density(poisson(s, v + k * d)), X) for k in (-1, 1)]
    assert close((q[1] - q[0]) / (2 * d), c_closed, 2e-3)  # grid, step error
    assert close(capacitance(s, v), c_closed, 2e-3)

near = []
for volts in (0.1, 0.2, 0.3):
    v = volts / HA
    n_closed = G1(v)**3 / (G1(v)**2 - 2 * G(v) * G2(v))
    assert close(local_density(s, v, 0.001 / HA), n_closed, 1e-2)
    near.append((volts, n_closed))
assert near[0][1] > 1.1 * net and close(near[2][1], net, 1e-2)

# ---- slope and intercept
N_fit, V0_fit, caps, slope = extract(s)
V0 = kT * (s.NA * np.log(1 / s.f0) + p0) / net
assert close(N_fit, net, 1e-3)
assert abs(V0_fit - V0) * HA < 1e-3
slope_si = slope / CAP**2 / HA      # cm^4 / (F^2 V)
N_si = 2 / (sc.e * EPS * sc.epsilon_0 * 1e-2 * slope_si)
assert close(N_si, N_fit / CM3, 1e-6)
barrier_full = s.Vbi - V0_fit + kT * np.log(s.Nv / net) + kT
barrier_error = kT * np.log(net / p0) + V0 - kT
assert abs(BARRIER - barrier_full - barrier_error) * HA < 1e-3

# ---- free and bound holes removed between 10 V and 20 V
psi10, psi20 = (poisson(s, s.Vbi + v / HA) for v in (10, 20))
free = trapezoid(s.holes(psi10) - s.holes(psi20), X)
bound = trapezoid(s.NA * (s.fraction(psi20) - s.fraction(psi10)), X)
bound_share = bound / (free + bound)
assert close(bound_share, s.NA * (1 - s.f0) / net, 1e-3)
f20 = s.fraction(psi20)
x99 = np.interp(-0.99, -f20, X)
x_tail = np.interp(-(s.f0 + 0.1 * (1 - s.f0)), -f20, X)

# ---- other samples: slope follows NA - ND, whatever the hole density
variants = []
for name, args in (("450 K", dict(T=450.0)),
                   ("ND = 5e16 cm^-3", dict(ND=5e16)),
                   ("EA = 0.25 eV, mass 2", dict(EA=0.25, mass=2.0))):
    other = Sample(**args)
    n_other = extract(other)[0]
    assert close(n_other, other.net, 2e-3)
    variants.append((name, other.p0 / CM3, n_other / CM3))

# ---- acceptors that cannot follow the sweep: slope gives hole density
N_frozen = extract(Sample(frozen=True))[0]
assert close(N_frozen, p0, 2e-3)

# ---- acceptors follow the sweep but not the small signal
extra = []
for volts in (5, 20):
    v = s.Vbi + volts / HA
    c_qs, c_hf = capacitance(s, v), capacitance(s, v, False)
    extra.append((1 / c_hf - 1 / c_qs) / K)
    n_hf = local_density(s, v, 0.1 / HA, False)
    assert close(n_hf, net * c_hf / c_qs, 2e-3)
    if volts == 5:
        n_hf5 = n_hf
assert extra[0] > 0 and close(extra[0], extra[1], 5e-3)

# ---- sizes of neglected effects (rough inputs)
peak = K * trapezoid(s.density(psi20), X)
assert close(peak, np.sqrt(2 * K * G(s.Vbi + 20 / HA)), 1e-3)
breakdown = 2.5                     # MV/cm, rough
wkb = 4 * np.sqrt(2) * BARRIER**1.5 / (3 * peak)
eps_low, eps_high = 9.8, 10.3       # rough, across and along the c axis
sigma_cm2 = 1e-14                   # rough hole capture cross section


def emission(T):                    # holes emitted per second
    t = KB * T
    nv = 2 * (t / (2 * np.pi)) ** 1.5
    area = sigma_cm2 * 1e-4 / A0**2
    return area*np.sqrt(3*t)*nv/G_ACC*np.exp(-s.EA/t)/T_AU


omega = 2 * np.pi * 1e6
T_fail = brentq(lambda T: emission(T) - omega, 60, 300)
edge_field = np.sqrt(2 * K * G(psi99))
lowering = 2 * np.sqrt(edge_field / EPS)
mobility, thickness = 50.0, 10e-4   # cm^2/Vs and cm, rough
resist = thickness / (sc.e * p0 / CM3 * mobility)
wrc = omega * resist * caps[0] * CAP
gap, donor_depth = 3.26, 0.10       # eV, rough
donor_fill = 2*np.exp(-(gap - donor_depth - BARRIER*HA)/(kT*HA))

print(f"NA, ND: {s.NA/CM3:.2e}, {s.ND/CM3:.2e} cm^-3")
print(f"EA: {s.EA*HA:.2f} eV; degeneracy {G_ACC:.0f}; eps {EPS:.1f}")
print(f"kT at 300 K: {kT*HA:.5f} eV")
print(f"Nv (mass 1): {s.Nv/CM3:.3e} cm^-3")
print(f"p1: {p1/CM3:.3e} cm^-3; r = p0/p1: {r:.3f}")
print(f"neutral hole density p0: {p0/CM3:.3e} cm^-3")
print(f"neutral ionized fraction f0: {s.f0:.4f}")
print(f"p0/(NA-ND): {p0/net:.4f}")
print(f"bending for 99% ionization: {psi99*HA:.4f} V")
print(f"barrier: {BARRIER*HA:.2f} eV; Vbi: {s.Vbi*HA:.4f} V")
for i in (0, 4, 8):
    print(f"C at {BIAS[i]:.0f} V reverse: {caps[i]*CAP*1e9:.3f} nF/cm^2")
print(f"slope of 1/C^2: {slope_si:.4e} cm^4/(F^2 V)")
print(f"density from slope: {N_fit/CM3:.4e} cm^-3")
print(f"same density: {N_fit/CM3*1e-24:.4e} angstrom^-3")
print(f"true NA-ND: {net/CM3:.4e} cm^-3")
print(f"V0 from fit, formula: {V0_fit*HA:.4f}, {V0*HA:.4f} V")
print(f"barrier error if full ionization assumed: {barrier_error*HA:.4f} eV")
print(f"bound-hole share of removed charge: {bound_share:.4f}")
print(f"depletion width eps/(4 pi C) at 20 V: {1/(K*caps[8])/NM:.1f} nm")
print(f"99% ionized to 10% of rise: {(x_tail-x99)/NM:.1f} nm")
for volts, value in near:
    print(f"local slope density, bending {volts:.1f} V: {value/CM3:.3e} cm^-3")
for name, hole, value in variants:
    print(f"{name}: p0 {hole:.3e}, slope {value:.3e} cm^-3")
print(f"frozen in sweep, slope density: {N_frozen/CM3:.3e} cm^-3")
print(f"frozen in signal, extra width: {extra[0]/NM:.2f} nm")
print(f"frozen in signal, density at 5 V: {n_hf5/CM3:.3e} cm^-3")
print(f"peak field at 20 V: {peak*FIELD:.3f} MV/cm")
print(f"rough breakdown field: {breakdown:.1f} MV/cm")
print(f"peak/breakdown field: {peak*FIELD/breakdown:.2f}")
print(f"tunnelling exponent at peak field: {wkb:.0f}")
print(f"degeneracy measure p0/Nv: {p0/s.Nv:.1e}")
print(f"rough eps across, along c axis: {eps_low}, {eps_high}")
print(f"density spread from eps: {100*(eps_high/eps_low-1):.1f} %")
print(f"rough capture cross section: {sigma_cm2:.0e} cm^2")
print(f"acceptor emission rate, 300 K: {emission(300):.2e} 1/s")
print(f"angular frequency at 1 MHz: {omega:.2e} 1/s")
print(f"emission equals it at: {T_fail:.0f} K")
print(f"field at 99% ionization: {edge_field*FIELD:.4f} MV/cm")
print(f"emission barrier lowering there: {lowering*HA:.3f} eV")
print(f"rough mobility {mobility:.0f} cm^2/Vs, layer {thickness*1e7:.0f} nm")
print(f"series resistance: {resist:.2e} ohm cm^2")
print(f"omega R C at 1 MHz, 0 V: {wrc:.1e}")
print(f"rough gap {gap:.2f} eV, donor depth {donor_depth:.2f} eV")
print(f"donor filling at contact: {donor_fill:.0e}")
print("all tests passed")
```

Output:

```
NA, ND: 1.00e+17, 1.00e+16 cm^-3
EA: 0.20 eV; degeneracy 4; eps 10.0
kT at 300 K: 0.02585 eV
Nv (mass 1): 2.509e+19 cm^-3
p1: 2.739e+15 cm^-3; r = p0/p1: 3.860
neutral hole density p0: 1.057e+16 cm^-3
neutral ionized fraction f0: 0.2057
p0/(NA-ND): 0.1175
bending for 99% ionization: 0.1537 V
barrier: 1.50 eV; Vbi: 1.2991 V
C at 0 V reverse: 71.445 nF/cm^2
C at 10 V reverse: 23.820 nF/cm^2
C at 20 V reverse: 17.332 nF/cm^2
slope of 1/C^2: 1.5665e+14 cm^4/(F^2 V)
density from slope: 9.0000e+16 cm^-3
same density: 9.0000e-08 angstrom^-3
true NA-ND: 9.0000e+16 cm^-3
V0 from fit, formula: 0.0485, 0.0485 V
barrier error if full ionization assumed: 0.0780 eV
bound-hole share of removed charge: 0.8825
depletion width eps/(4 pi C) at 20 V: 510.9 nm
99% ionized to 10% of rise: 61.2 nm
local slope density, bending 0.1 V: 1.359e+17 cm^-3
local slope density, bending 0.2 V: 9.190e+16 cm^-3
local slope density, bending 0.3 V: 9.007e+16 cm^-3
450 K: p0 4.801e+16, slope 9.000e+16 cm^-3
ND = 5e16 cm^-3: p0 2.480e+15, slope 5.000e+16 cm^-3
EA = 0.25 eV, mass 2: p0 5.917e+15, slope 9.000e+16 cm^-3
frozen in sweep, slope density: 1.057e+16 cm^-3
frozen in signal, extra width: 42.20 nm
frozen in signal, density at 5 V: 7.810e+16 cm^-3
peak field at 20 V: 0.832 MV/cm
rough breakdown field: 2.5 MV/cm
peak/breakdown field: 0.33
tunnelling exponent at peak field: 151
degeneracy measure p0/Nv: 4.2e-04
rough eps across, along c axis: 9.8, 10.3
density spread from eps: 5.1 %
rough capture cross section: 1e-14 cm^2
acceptor emission rate, 300 K: 3.20e+08 1/s
angular frequency at 1 MHz: 6.28e+06 1/s
emission equals it at: 212 K
field at 99% ionization: 0.0586 MV/cm
emission barrier lowering there: 0.058 eV
rough mobility 50 cm^2/Vs, layer 10000 nm
series resistance: 1.18e-02 ohm cm^2
omega R C at 1 MHz, 0 V: 5.3e-03
rough gap 3.26 eV, donor depth 0.10 eV
donor filling at contact: 3e-28
all tests passed
```
